## How much platinum precursor reaches a 50 nm electron beam by surface diffusion?

**Question.** I am modelling direct writing of platinum on a flat silicon oxide surface. A stationary beam of diameter 50 nm carries 100 pA, spread uniformly over a disc. Precursor molecules adsorb from the gas, desorb, diffuse along the surface and are dissociated by electrons. My model uses these assumed parameters:

- adsorption flux onto the empty surface: $\Phi$ = 10¹⁷ $\mathrm{cm^{-2}\,s^{-1}}$
- density of adsorption sites: $n_0$ = 3 × 10¹⁴ $\mathrm{cm^{-2}}$
- residence time before desorption: $\tau$ = 1 ms
- surface diffusion coefficient, the same inside and outside the disc: $D$ = 4 × 10⁻⁷ $\mathrm{cm^2\,s^{-1}}$
- effective dissociation cross-section per incident electron: $\sigma$ = 10⁻¹⁵ $\mathrm{cm^2}$

Dissociation is confined to the disc. Each dissociated molecule leaves one Pt atom and frees its adsorption site, and the deposit leaves the parameters unchanged. In the steady state, what is the adsorbate density at the centre and at the edge of the disc? How many Pt atoms are deposited per second, and what share of the precursor arrives by diffusion?

---

**Answer.** Write a rate balance for each region, solve it, and join the two solutions at the beam edge.

### 1. Rate balance

Let $n(r)$ be the number of adsorbed molecules per area, $a$ the disc radius and $f$ the incident electron flux. Adsorption needs a free site, so inside the disc

$$D\nabla^2 n+\Phi\left(1-\frac{n}{n_0}\right)-\frac{n}{\tau}-\sigma f n=0 .$$

Outside, the last loss term is absent. Collecting the terms proportional to $n$ gives the total rates

$$k_o=\frac{\Phi}{n_0}+\frac1\tau,\qquad k_i=k_o+\sigma f .$$

With $n_1=\Phi/k_i$, $n_2=\Phi/k_o$, $L_i=\sqrt{D/k_i}$ and $L_o=\sqrt{D/k_o}$, the balances become

$$\nabla^2 n=\frac{n-n_1}{L_i^2}\quad(r<a),\qquad \nabla^2 n=\frac{n-n_2}{L_o^2}\quad(r>a).$$

Thus $n_1$ and $n_2$ are the stationary densities that each region would have without diffusion.

### 2. Solution and matching

For circular symmetry the solutions are modified Bessel functions. There is no point source at the centre, which excludes $K_0$ inside. Far away $n\to n_2$, which excludes $I_0$ outside. Hence

$$n=n_1+A\,I_0(r/L_i)\quad(r<a),\qquad n=n_2-B\,K_0(r/L_o)\quad(r>a).$$

The edge holds no line source and $D$ is the same on both sides, so $n$ and $dn/dr$ are continuous there. Using $I_0'=I_1$ and $K_0'=-K_1$,

$$n_1+A I_0(a/L_i)=n_2-BK_0(a/L_o),\qquad \frac{A}{L_i}I_1(a/L_i)=\frac{B}{L_o}K_1(a/L_o).$$

The second condition gives $B$ in terms of $A$. Inserting it in the first yields

$$\boxed{A=\frac{n_2-n_1}{I_0(a/L_i)+\dfrac{L_o}{L_i}\,I_1(a/L_i)\,\dfrac{K_0(a/L_o)}{K_1(a/L_o)}}}$$

### 3. Densities

The radius is $a$ = 25 nm. The beam current $I_b$ gives

$f=I_b/(e\pi a^2)$ = 3.18 × 10¹⁹ $\mathrm{cm^{-2}\,s^{-1}}$, so $\sigma f$ = 3.18 × 10⁴ $\mathrm{s^{-1}}$.

| Quantity | Inside | Outside |
|---|---|---|
| Total rate $k$ ($\mathrm{s^{-1}}$) | 3.31 × 10⁴ | 1330 |
| Density without diffusion ($\mathrm{cm^{-2}}$) | 3.02 × 10¹² | 7.50 × 10¹³ |
| Diffusion length (nm) | 34.8 | 173 |

The Bessel arguments are $a/L_i$ = 0.719 and $a/L_o$ = 0.144. The two terms in the denominator of $A$ are 1.13 and 0.586, so $A$ = 4.19 × 10¹³ $\mathrm{cm^{-2}}$. Since $I_0(0)=1$:

- centre: $n(0)=n_1+A$ = **4.49 × 10¹³ $\mathrm{cm^{-2}}$**
- edge: $n(a)=n_1+A I_0(a/L_i)$ = **5.05 × 10¹³ $\mathrm{cm^{-2}}$**

### 4. Deposition rate

From $\int_0^a I_0(r/L_i)\,r\,dr=aL_iI_1(a/L_i)$, the mean density in the disc is

$$\bar n=n_1+\frac{2AL_i}{a}I_1(a/L_i),$$

which is 4.76 × 10¹³ $\mathrm{cm^{-2}}$. The deposition rate $R=\sigma f\,\pi a^2\bar n$ is therefore **2.97 × 10⁷ Pt atoms per second**, or 0.0476 atoms per incident electron. Without diffusion $\bar n$ would be $n_1$; diffusion raises the rate by a factor of 15.8.

### 5. Where the precursor comes from

The inward diffusion current through the edge is

$$S=2\pi aD\left.\frac{dn}{dr}\right|_{a}=\frac{2\pi aDA}{L_i}I_1(a/L_i),$$

which is 2.90 × 10⁷ $\mathrm{s^{-1}}$. Net adsorption from the gas within the disc is $\pi a^2(\Phi-k_o\bar n)$ = 7.16 × 10⁵ $\mathrm{s^{-1}}$. Integrating the inner rate balance over the disc shows that these two supplies add up to $R$. Diffusion thus delivers **97.6 %** of the precursor consumed in this model.